# Impact-ionisation power laws with and without momentum conservation: test program

```python
"""
Result under test: impact ionisation by an electron of energy E in isotropic
parabolic 3D bands with their extrema at the same k, and with a constant
squared matrix element, has the rate
  momentum conserved: W = 2 pi U^2 F (mc^2 mh/M)^(3/2) D^2 / (16 pi^3),
      D = (mc+mh)/M (E-Eth),  Eth = Eg (2mc+mh)/(mc+mh),  M = 2mc+mh
  random-k: W = 2 pi U^2 F Vc (mc^2 mh)^(3/2) (E-Eg)^(7/2)
                / ((2 pi)^(9/2) Gamma(9/2))
mc, mh: electron and hole mass; Eg: gap; U: contact amplitude times volume;
F: squared Bloch overlap; Vc: primitive cell volume. Atomic units inside.
The example uses rough, rounded values in the regime of silicon.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import gamma

EV = 1 / pc['Hartree energy in eV'][0]             # one eV in hartree
ANG = 1e-10 / pc['atomic unit of length'][0]       # one angstrom in bohr
T_AU = pc['atomic unit of time'][0]                # seconds
F_AU = pc['atomic unit of electric field'][0]      # V/m
KB = pc['Boltzmann constant in eV/K'][0] * EV      # hartree per kelvin

# Rough input values
mc, mh = 0.3, 0.6
gap = 1.1 * EV
eps_r, overlap = 12.0, 0.1
lattice = 5.4 * ANG
E_ex = 2.0 * EV
phonon_rate = 1e14                                 # 1/s
M = 2 * mc + mh
cell = lattice**3 / 4
Eth = gap * M / (mc + mh)
k_th = np.sqrt(2 * mc * Eth)
q_th = k_th * (1 - mc / M)
U = 4 * np.pi / (eps_r * q_th**2)


def phase_space(mass_product, n_free, energy):
    """Density of final states for n_free free momentum vectors."""
    d = 3 * n_free
    return ((2 * np.pi)**(-d / 2) * mass_product**1.5
            * energy**(d / 2 - 1) / gamma(d / 2))


def available(E, g=gap):
    return np.maximum(E * (mc + mh) / M - g, 0.0)


def rate_conserving(E, g=gap):
    """Closed form, 1/s."""
    return (2 * np.pi * U**2 * overlap * (mc**2 * mh / M)**1.5
            * available(E, g)**2 / (16 * np.pi**3) / T_AU)


def rate_random(E, g=gap):
    """Closed form, 1/s."""
    return (2 * np.pi * U**2 * overlap * cell * (mc**2 * mh)**1.5
            * max(E - g, 0.0)**3.5
            / ((2 * np.pi)**4.5 * gamma(4.5)) / T_AU)


# --- Momentum-conserving integral in the original momenta k1, k2.
# The delta function fixes the angle between k2 and k-k1; the k2 integral
# then runs between the two roots of a quadratic equation.
def integral_original_momenta(E, n=1200):
    k = np.sqrt(2 * mc * E)
    kmax = np.sqrt(2 * mc * (E - gap))
    h = kmax / n
    kz = (-kmax + h * (np.arange(2 * n) + 0.5))[:, None]
    kr = (h * (np.arange(n) + 0.5))[None, :]
    left = E - gap - (kz**2 + kr**2) / (2 * mc)
    q2 = (k - kz)**2 + kr**2
    a = (1 / mc + 1 / mh) / 2
    disc = np.maximum(q2 / mh**2 - 4 * a * (q2 / (2 * mh) - left), 0)
    inner = np.pi * np.sqrt(disc) / a**2
    return np.sum(2 * np.pi * kr * inner) * h**2 / (2 * np.pi)**6


excess = np.array([0.05, 0.2, 0.5, 1.0]) * EV
direct = np.array([integral_original_momenta(Eth + x) for x in excess])
numeric_rate = 2 * np.pi * U**2 * overlap * direct / T_AU
closed_rate = rate_conserving(Eth + excess)
err_cons = np.max(np.abs(numeric_rate / closed_rate - 1))
slope_cons = np.polyfit(np.log(excess), np.log(direct), 1)[0]
assert err_cons < 2e-3          # midpoint grid with a square-root edge
assert abs(slope_cons - 2) < 2e-3

# --- Random-k: count every triple of lattice states, no density of states.
# Energies are 2n^2, 2n^2 and n^2, so the masses are 1/4, 1/4 and 1/2.
n = np.arange(-60, 61)
n2 = (n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2).ravel()
top = 3600
hole = np.bincount(n2)[:top + 1].astype(float)
elec = np.bincount(2 * n2)[:top + 1].astype(float)
triples = np.convolve(np.convolve(elec, elec)[:top + 1], hole)[:top + 1]
count = np.cumsum(triples)
err_count = 0.0
for x in (900, 1800, 3600):
    e = x + 0.5                 # the count is constant between integers
    smooth = phase_space(0.25 * 0.25 * 0.5, 3, e) * (2 * np.pi)**9 * e / 4.5
    err_count = max(err_count, abs(count[x] / smooth - 1))
slope_rand = np.log(count[3600] / count[900]) / np.log(3600.5 / 900.5) - 1
assert err_count < 5e-3         # discreteness of the lattice
assert abs(slope_rand - 3.5) < 5e-3


# --- Random-k by convolution of densities of states, with nonparabolicity
def random_by_convolution(E, alpha):
    x, w = np.polynomial.legendre.leggauss(60)
    t, w = (x + 1) * np.pi / 4, w * np.pi / 4
    s, u = t[:, None], t[None, :]
    e = E - gap
    e1 = e * np.sin(s)**2
    e2 = e * np.cos(s)**2 * np.sin(u)**2
    e3 = e * np.cos(s)**2 * np.cos(u)**2
    jac = (2 * e * np.sin(s) * np.cos(s)
           * 2 * e * np.cos(s)**2 * np.sin(u) * np.cos(u))

    def dos(en, m, al):
        return (m**1.5 * np.sqrt(2 * en * (1 + al * en)) * (1 + 2 * al * en)
                / (2 * np.pi**2))
    f = dos(e1, mc, alpha) * dos(e2, mc, alpha) * dos(e3, mh, 0) * jac
    total = np.sum(w[:, None] * w[None, :] * f)
    return 2 * np.pi * U**2 * overlap * cell * total / T_AU


assert abs(random_by_convolution(E_ex, 0) / rate_random(E_ex) - 1) < 1e-8


# --- Threshold from free minimisation over both final electron vectors.
# Energies in eV, momenta in sqrt(eV) times sqrt(electron mass).
def cheapest_final_state(E):
    k = np.array([0, 0, np.sqrt(2 * mc * E)])

    def energy(v):
        h = k - v[:3] - v[3:]
        return v @ v / (2 * mc) + h @ h / (2 * mh)
    r = minimize(energy, [0.1, -0.2, 0.3, 0.2, 0.1, -0.1],
                 options={'gtol': 1e-6})
    return r.fun, r.x, k


gap_eV = gap / EV
Eth_num = brentq(lambda E: E - gap_eV - cheapest_final_state(E)[0], 1.2, 2.5)
assert abs(Eth_num - Eth / EV) < 1e-6
_, v, kvec = cheapest_final_state(Eth_num)
vel = np.array([v[:3] / mc, v[3:] / mc, (kvec - v[:3] - v[3:]) / mh])
assert np.max(np.abs(vel - vel[0])) < 1e-4

# --- Final states on the energy shell; Coulomb amplitude and spin
rng = np.random.default_rng(1)
sphere = rng.normal(size=(200000, 6))
sphere /= np.linalg.norm(sphere, axis=1)[:, None]


def coulomb_averages(E):
    """Antiparallel and parallel spin rates over the constant-U rate."""
    k = np.array([0, 0, np.sqrt(2 * mc * E)])
    d = available(E)
    p = np.sqrt(mc * d) * sphere[:, :3]
    P = np.sqrt(4 * mc * mh / M * d) * sphere[:, 3:]
    k1, k2 = k * mc / M + P / 2 + p, k * mc / M + P / 2 - p
    kh = k * mh / M - P
    final = (np.sum(k1**2 + k2**2, 1) / (2 * mc)
             + np.sum(kh**2, 1) / (2 * mh) + gap)
    assert np.allclose(final, E, rtol=1e-10, atol=0)
    assert np.allclose(k1 + k2 + kh, k, atol=1e-12)
    u1 = q_th**2 / np.sum((k - k1)**2, 1)
    u2 = q_th**2 / np.sum((k - k2)**2, 1)
    return np.mean(u1**2), np.mean((u1 - u2)**2) / 2


low, high = (coulomb_averages(Eth + x * EV) for x in (0.001, 0.004))
spin_power = 2 + np.log(high[1] / high[0] / (low[1] / low[0])) / np.log(4)
assert abs(spin_power - 3) < 0.05
anti, para = coulomb_averages(E_ex)

# --- Where the two laws have equal logarithmic slope
E_equal = (7 * Eth - 4 * gap) / 3
best = minimize_scalar(
    lambda x: np.log(rate_random(x * EV) / rate_conserving(x * EV)),
    bounds=(Eth / EV + 0.05, 4), method='bounded', options={'xatol': 1e-8})
assert abs(best.x - E_equal / EV) < 1e-5
E_cross = brentq(lambda x: rate_random(x * EV) / rate_conserving(E_equal)
                 - rate_conserving(x * EV) / rate_conserving(E_equal),
                 Eth / EV, E_equal / EV)
step = 1e-4


def log_slope(f):
    return (np.log(f(E_ex * (1 + step)) / f(E_ex * (1 - step)))
            / np.log((1 + step) / (1 - step)))


slope_c, slope_r = log_slope(rate_conserving), log_slope(rate_random)
assert abs(slope_c - 2 * E_ex / (E_ex - Eth)) < 1e-4
assert abs(slope_r - 3.5 * E_ex / (E_ex - gap)) < 1e-4

# --- Ellipsoidal valley at the same k as the hole band maximum:
# threshold by axis and shell-averaged power
ml, mt = 0.9, 0.2
f_l, f_t = (ml + mh) / (2 * ml + mh), (mt + mh) / (2 * mt + mh)
cosine = (np.arange(200000) + 0.5) / 200000


def ellipsoid_average(E):
    d = E * (f_t * (1 - cosine**2) + f_l * cosine**2) - gap
    return np.mean(np.maximum(d, 0)**2)


e0 = gap / f_t
power_ell = np.log(ellipsoid_average(e0 + 0.004 * EV)
                   / ellipsoid_average(e0 + 0.001 * EV)) / np.log(4)
assert abs(power_ell - 2.5) < 0.02

# --- Separated valleys: smallest leftover momentum, hole at zone centre
unit = 2 * np.pi / lattice
valleys = [s * 0.85 * np.eye(3)[i] for i in range(3) for s in (1, -1)]
recip = [np.array(g) for g in itertools.product(range(-3, 4), repeat=3)
         if len({c % 2 for c in g}) == 1]
left = [min(np.linalg.norm(valleys[0] - a - b - g) for g in recip)
        for a in valleys for b in valleys]
Q = min(left) * unit
channels = sum(abs(x - min(left)) < 1e-9 for x in left)
# Distance between valley centres. The transfer in the open channels is
# smaller, so the Coulomb factor from q_valley is a low estimate.
q_valley = unit * min(np.linalg.norm(valleys[0] - valleys[2] - g)
                      for g in recip)
mu = -1 + 2 * cosine


def valley_average(E):
    k = np.sqrt(2 * mc * E)
    d = E - gap - (k**2 + Q**2 + 2 * k * Q * mu) / (2 * M)
    return np.mean(np.maximum(d, 0)**2)


def valley_best(E):
    return E - gap - (np.sqrt(2 * mc * E) - Q)**2 / (2 * M)


Eth_valley = brentq(lambda x: valley_best(x * EV) / EV, gap_eV, 1.4) * EV
power_valley = np.log(valley_average(Eth_valley + 0.008 * EV)
                      / valley_average(Eth_valley + 0.002 * EV)) / np.log(4)
assert abs(power_valley - 3) < 0.03
k_ex = np.sqrt(2 * mc * E_ex)
assert abs(M * valley_best(E_ex)**3 / (6 * k_ex * Q)
           / valley_average(E_ex) - 1) < 1e-4
valley_ratio = channels * valley_average(E_ex) / available(E_ex)**2

# --- Nonparabolic conduction band: E(1+alpha E) = k^2/2mc, in eV
alpha = 0.5


def nonparabolic_excess(E):
    K = np.sqrt(2 * mc * E * (1 + alpha * E))

    def final(x):
        g = x**2 / (2 * mc)
        el = (np.sqrt(1 + 4 * alpha * g) - 1) / (2 * alpha)
        return 2 * el + (K - 2 * x)**2 / (2 * mh)
    r = minimize_scalar(final, bounds=(0, K / 2), method='bounded',
                        options={'xatol': 1e-9})
    return E - gap_eV - r.fun


Eth_np = brentq(nonparabolic_excess, 1.4, 2.3)
np_factor = random_by_convolution(E_ex, alpha / EV) / rate_random(E_ex)

# --- Broadening, field, temperature, occupied final states
sigma = phonon_rate * T_AU
z = np.linspace(-8, 8, 16001)
gauss = np.exp(-z**2 / 2) / np.sum(np.exp(-z**2 / 2))


def broadened(E):
    d = E * (mc + mh) / M - gap
    return np.sum(gauss * np.maximum(d + sigma * z, 0)**2) / available(E)**2


field = 0.5                                        # MV/cm
reduced = mc * mh / (mc + mh)
field_energy = ((field * 1e8 / F_AU)**2 / (2 * reduced))**(1 / 3)
gap_slope, warming = 0.3, 100                      # meV/K, K
gap_hot = gap - gap_slope * 1e-3 * warming * EV
density, T = 1e18, 300                             # cm^-3, K
E_final = Eth * (mc / M)**2
Nc = 12 * (mc * KB * T / (2 * np.pi))**1.5
occupied = density * (1e-8 / ANG)**3 / Nc * np.exp(-E_final / (KB * T))

W_c, W_r = rate_conserving(E_ex), rate_random(E_ex)
speed = k_ex / mc / ANG / T_AU * 0.1               # nm/s

print(f"Inputs (rough): gap {gap/EV:.2f} eV, mc {mc}, mh {mh} m_e")
print(f"Dielectric constant {eps_r:.0f}, squared overlap {overlap}")
print(f"Lattice constant {lattice/ANG:.1f} A, cell {cell/ANG**3:.2f} A^3")
print(f"Conserving threshold {Eth/EV:.4f} eV; minimised {Eth_num:.4f} eV")
print(f"Threshold k {k_th*ANG:.4f}, transfer q {q_th*ANG:.4f} 1/A")
print(f"Contact amplitude U {U:.2f} hartree bohr^3")
print(f"Power, conserving, original momenta: {slope_cons:.4f}")
print(f"Largest relative error of conserving rate: {err_cons:.1e}")
print(f"Power, random-k, counted states: {slope_rand:.4f}")
print(f"Largest relative error of state count: {err_count:.1e}")
print("E (eV), conserving rate (1/s), random-k rate (1/s):")
for x in (1.2, 1.5, 1.6, 1.8, 2.0, 2.5):
    print(f"  {x:.1f}  {rate_conserving(x*EV):.3e}  {rate_random(x*EV):.3e}")
print(f"Rates cross at {E_cross:.4f} eV")
print(f"Equal log slopes at {E_equal/EV:.4f} eV")
print(f"Random-k/conserving ratio there: {np.exp(best.fun):.4f}")
print(f"Example energy {E_ex/EV:.1f} eV; available {available(E_ex)/EV:.3f} eV")
print(f"dlnW/dlnE there: conserving {slope_c:.2f}, random-k {slope_r:.2f}")
print(f"Speed/rate: conserving {speed/W_c:.0f}, random-k {speed/W_r:.0f} nm")
print(f"Phonon scattering rate (rough) {phonon_rate:.0e} 1/s")
print(f"Ionisation share of events: {W_c/(W_c+phonon_rate):.2e} conserving")
print(f"Ionisation share of events: {W_r/(W_r+phonon_rate):.2e} random-k")
print("Neglected effects, at the example energy unless stated:")
print(f"Nonparabolicity {alpha} 1/eV: conserving threshold {Eth_np:.3f} eV")
print(f"  random-k rate multiplied by {np_factor:.2f}")
print(f"Valley masses {ml}, {mt} m_e: thresholds by axis")
print(f"  long {gap/f_l/EV:.3f} eV, transverse {gap/f_t/EV:.3f} eV")
print(f"  shell-averaged power {power_ell:.3f}")
print(f"Separated valleys: leftover Q {Q*ANG:.3f} 1/A, {channels} channels")
print(f"  threshold {Eth_valley/EV:.4f} eV, power {power_valley:.3f}")
print(f"  phase space over single-valley value {valley_ratio:.2f}")
print(f"  Low estimate of Coulomb factor (q_th/q_valley)^4 {(q_th/q_valley)**4:.1e}")
print(f"Coulomb/constant-U rate, antiparallel spins {anti:.3f}")
print(f"  parallel spins {para:.4f}; their power near Eth {spin_power:.3f}")
print(f"Gaussian broadening {sigma/EV:.4f} eV: conserving rate times")
print(f"  {broadened(E_ex):.3f} at 2.0 eV, {broadened(1.5*EV):.2f} at 1.5 eV")
print(f"Field {field} MV/cm: threshold smearing {field_energy/EV:.3f} eV")
print(f"Warming by {warming} K at {gap_slope} meV/K, fixed U: rates times")
print(f"  {rate_conserving(E_ex, gap_hot)/W_c:.3f} conserving, "
      f"{rate_random(E_ex, gap_hot)/W_r:.3f} random-k")
print(f"Final electron energy at single-valley threshold {E_final/EV:.4f} eV")
print(f"  occupation if six valleys share {density:.0e} cm^-3, {T} K: {occupied:.1e}")
print("success")
```

It prints:

```
Inputs (rough): gap 1.10 eV, mc 0.3, mh 0.6 m_e
Dielectric constant 12, squared overlap 0.1
Lattice constant 5.4 A, cell 39.37 A^3
Conserving threshold 1.4667 eV; minimised 1.4667 eV
Threshold k 0.3398, transfer q 0.2549 1/A
Contact amplitude U 57.57 hartree bohr^3
Power, conserving, original momenta: 2.0000
Largest relative error of conserving rate: 4.8e-06
Power, random-k, counted states: 3.4999
Largest relative error of state count: 1.6e-04
E (eV), conserving rate (1/s), random-k rate (1/s):
  1.2  0.000e+00  1.900e+07
  1.5  1.398e+09  2.432e+09
  1.6  2.237e+10  5.311e+09
  1.8  1.398e+11  1.724e+10
  2.0  3.579e+11  4.155e+10
  2.5  1.344e+12  1.951e+11
Rates cross at 1.5132 eV
Equal log slopes at 1.9556 eV
Random-k/conserving ratio there: 0.1157
Example energy 2.0 eV; available 0.400 eV
dlnW/dlnE there: conserving 7.50, random-k 7.78
Speed/rate: conserving 4279, random-k 36855 nm
Phonon scattering rate (rough) 1e+14 1/s
Ionisation share of events: 3.57e-03 conserving
Ionisation share of events: 4.15e-04 random-k
Neglected effects, at the example energy unless stated:
Nonparabolicity 0.5 1/eV: conserving threshold 2.116 eV
  random-k rate multiplied by 1.93
Valley masses 0.9, 0.2 m_e: thresholds by axis
  long 1.760 eV, transverse 1.375 eV
  shell-averaged power 2.499
Separated valleys: leftover Q 0.302 1/A, 8 channels
  threshold 1.1002 eV, power 2.997
  phase space over single-valley value 7.24
  Low estimate of Coulomb factor (q_th/q_valley)^4 2.1e-03
Coulomb/constant-U rate, antiparallel spins 0.729
  parallel spins 0.1723; their power near Eth 2.999
Gaussian broadening 0.0658 eV: conserving rate times
  1.027 at 2.0 eV, 6.12 at 1.5 eV
Field 0.5 MV/cm: threshold smearing 0.078 eV
Warming by 100 K at 0.3 meV/K, fixed U: rates times
  1.156 conserving, 1.122 random-k
Final electron energy at single-valley threshold 0.0917 eV
  occupation if six valleys share 1e+18 cm^-3, 300 K: 1.2e-03
success
```
